**Order reversal of two escape events in temperature-accelerated dynamics**

Escapes with barriers E of 0.6 and 0.5 eV, seen at 1 and 2 ns at 1000 K, extrapolate to 1056 and 662 ns at 500 K, so their order reverses. The conversion is t_low = t_high exp[E(1/kT_low − 1/kT_high)], where t is the time spent in the basin and k is the Boltzmann constant. The program asserts the reversal and confirms the crossing temperature of 626 K by root finding. Random waits agree with the formulas for the low-temperature winner, the mean first escape time and the 28% reversal probability at the illustrative rates. The stop-time formula is compared with a root of its defining condition, and a scan over barriers and prefactors shows that the allowed miss chance of 0.05 holds at the full stop time but fails at half of it. Quadrature of a classical hop rate and a direct quantum calculation test the size of the corrections to the Arrhenius law. The output also shows that a minimum prefactor of 1e12 per second would end the run at 1.78 ns, before the second event is seen. A rough 0.1 eV error in the barrier difference is large enough to undo the reversal, while the estimated anharmonic, quantum and expansion effects together are not if they act on one pathway alone and the conversion uses its 500 K barrier. With barriers taken from the expanded 1000 K cell and opposite changes in the two pathways, these effects can also undo it.

## Program and output

```python
# Result under test: two escapes from one basin, seen at 1 ns (0.6 eV) and
# 2 ns (0.5 eV) at 1000 K, exchange their order when extrapolated to 500 K by
#   t_low = t_high * exp(E * (1/kT_low - 1/kT_high)).
# E: barrier (eV); t: basin time (ns); beta = 1/kT (1/eV); nu: prefactor (1/s).
# The stop time bounds the chance delta of missing an overtaking pathway whose
# prefactor is at least nu_min. Silicon-like hop data are rough model inputs.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

KB = const.k / const.e
T_HIGH, T_LOW = 1000.0, 500.0
barriers = np.array([0.6, 0.5])
times_high = np.array([1.0, 2.0])


def beta(temp):
    return 1.0 / (KB * temp)


beta_high, beta_low = beta(T_HIGH), beta(T_LOW)
delta_beta = beta_low - beta_high


def extrapolate(time, barrier, temp):
    return time * np.exp(barrier * (beta(temp) - beta_high))


boosts = np.exp(barriers * delta_beta)
times_low = extrapolate(times_high, barriers, T_LOW)
assert times_high[0] < times_high[1] and times_low[1] < times_low[0]

# Order condition and crossing temperature, the latter also by root finding.
gap = barriers[0] - barriers[1]
time_ratio = times_high[1] / times_high[0]
boost_ratio = np.exp(gap * delta_beta)
margin = boost_ratio / time_ratio
min_gap = np.log(time_ratio) / delta_beta
T_cross = 1 / (1 / T_HIGH + KB * np.log(time_ratio) / gap)


def time_difference(temp):
    pair = extrapolate(times_high, barriers, temp)
    return np.log(pair[0] / pair[1])


T_root = brentq(time_difference, T_LOW, T_HIGH)
assert abs(T_root - T_cross) < 1e-6

# Random waits: illustrative high-temperature rates are 1/observed time.
rates_high = 1 / times_high
prefactors = rates_high * 1e9 * np.exp(beta_high * barriers)
rates_low = prefactors * 1e-9 * np.exp(-beta_low * barriers)
rng = np.random.default_rng(7)
waits_high = rng.exponential(1 / rates_high, size=(400000, 2))
waits_low = waits_high * boosts
win_mc = np.mean(waits_low[:, 1] < waits_low[:, 0])
win_formula = rates_low[1] / rates_low.sum()
mean_mc = waits_low.min(axis=1).mean()
mean_formula = 1 / rates_low.sum()
reverse_mc = np.mean((waits_high[:, 0] < waits_high[:, 1])
                     & (waits_low[:, 1] < waits_low[:, 0]))
k1, k2 = rates_high
reverse_formula = k1 / (k1 + k2) - k1 / (k1 + boost_ratio * k2)
assert abs(win_mc - win_formula) < 0.004
assert abs(mean_mc / mean_formula - 1) < 0.01
assert abs(reverse_mc - reverse_formula) < 0.004

# Stop time: formula, definition by root finding, and scan over pathways.
delta = 0.05
nu_min = 1e11


def stop_time(short_time, nu, miss):
    log_term = np.log(1 / miss)
    nu_ns = nu * 1e-9
    return log_term / nu_ns * (nu_ns * short_time / log_term)**(T_LOW / T_HIGH)


def survival_excess(stop, short_time, nu, miss):
    critical = np.log(short_time / stop) / delta_beta
    rate = nu * 1e-9 * np.exp(-beta_high * critical)
    return np.exp(-rate * stop) - miss


def worst_miss(stop, short_time, nu):
    energy = np.linspace(0.02, 1.2, 600)[:, None]
    nus = np.logspace(np.log10(nu), np.log10(nu) + 3, 200)[None, :]
    rate = nus * 1e-9 * np.exp(-beta_high * energy)
    latest = short_time * np.exp(-energy * delta_beta)
    chance = np.exp(-rate * stop) - np.exp(-rate * latest)
    return np.max(np.where(latest > stop, chance, 0.0))


stop_before = stop_time(times_low[0], nu_min, delta)
stop_after = stop_time(times_low[1], nu_min, delta)
stop_fast = stop_time(times_low[0], 1e12, delta)
for short, nu, value in ((times_low[0], nu_min, stop_before),
                         (times_low[1], nu_min, stop_after),
                         (times_low[0], 1e12, stop_fast)):
    root = brentq(survival_excess, 1e-3, short, args=(short, nu, delta))
    assert abs(root / value - 1) < 1e-6
critical_barrier = np.log(times_low[1] / stop_after) / delta_beta
miss_full = worst_miss(stop_after, times_low[1], nu_min)
miss_half = worst_miss(stop_after / 2, times_low[1], nu_min)
assert miss_full <= delta < miss_half
assert stop_before > times_high[1] and stop_after > times_high[1]
assert stop_fast < times_high[1]
rate_fast = 1e12 * 1e-9 * np.exp(-beta_high * barriers[1])
long_wait_chance = np.exp(-rate_fast * times_high[1])

# Full classical rate over V(x) = E sin^2(pi x/a), one exit direction.
period = 0.384e-9
mass = 28.0855 * const.atomic_mass


def classical_rate(barrier, temp):
    b = beta(temp)
    integral = quad(lambda u: np.exp(-b * barrier * np.sin(np.pi * u)**2),
                    -0.5, 0.5, points=[0.0], epsabs=1e-12)[0]
    speed = np.sqrt(const.k * temp / (2 * np.pi * mass))
    return speed * np.exp(-b * barrier) / (period * integral)


def boost_error(barrier, hot, cold):
    ratio = classical_rate(barrier, hot) / classical_rate(barrier, cold)
    return ratio / np.exp(barrier * (beta(cold) - beta(hot))) - 1


anharmonic = np.array([boost_error(e, T_HIGH, T_LOW) for e in barriers])
colder = np.array([boost_error(e, T_HIGH / 2, T_LOW / 2) for e in barriers])
assert np.all(np.abs(anharmonic) < 0.04)
assert np.all(np.abs(colder) < 0.6 * np.abs(anharmonic))

# Quantum factor for equal well and barrier frequencies.
frequency = np.sqrt(barriers[0] * const.e / (2 * mass)) / period
harmonic_rate = frequency * np.exp(-beta(100.0) * barriers[0])
assert abs(classical_rate(barriers[0], 100.0) / harmonic_rate - 1) < 0.01


def quantum_factor(temp):
    x = const.h * frequency / (const.k * temp)
    return np.sinh(x / 2) / np.sin(x / 2)


def quantum_factor_direct(temp):
    x = const.h * frequency / (const.k * temp)
    levels = np.exp(-x * (np.arange(2000) + 0.5)).sum()

    def weighted(u):
        return np.exp(-u) * expit(2 * np.pi * u / x)
    transmission = (quad(weighted, -10, -1)[0] + quad(weighted, -1, 0)[0]
                    + quad(weighted, 0, 1)[0] + quad(weighted, 1, 40)[0])
    return transmission / (x * levels)


for temp in (T_HIGH, T_LOW):
    assert abs(quantum_factor_direct(temp) / quantum_factor(temp) - 1) < 1e-5
quantum_change = quantum_factor(T_LOW) / quantum_factor(T_HIGH) - 1

# Other neglected effects, from rough inputs. The expansion factor is for one
# pathway alone, with its 500 K barrier used in the conversion.
expansion, strain_slope = 4e-6, 5.0
strain_shift = expansion * (T_HIGH - T_LOW) * strain_slope
strain_factor = np.exp(beta_high * strain_shift)
barrier_error = 0.1
error_factor = np.exp(barrier_error * delta_beta)
small_effects = ((1 + np.max(np.abs(anharmonic))) * (1 + quantum_change)
                 * strain_factor)
assert small_effects < margin < error_factor
times_warm = extrapolate(times_high, barriers, T_LOW + 10)
assert times_warm[1] < times_warm[0]
growth_rate, sites = 1.0, 100
arrivals = growth_rate * sites * times_low[1] * 1e-9
assert arrivals < 1e-3

print(f"High, low temperature: {T_HIGH:.0f}, {T_LOW:.0f} K")
print(f"Barriers of events 1, 2: {barriers[0]:.1f}, {barriers[1]:.1f} eV")
print(f"Times at 1000 K, events 1, 2: {times_high[0]:.1f}, "
      f"{times_high[1]:.1f} ns")
print(f"Boltzmann constant: {KB:.6e} eV/K")
print(f"1/kT at 1000 K, 500 K: {beta_high:.4f}, {beta_low:.4f} 1/eV")
print(f"Difference of 1/kT: {delta_beta:.4f} 1/eV")
print(f"Exponents, events 1, 2: {barriers[0]*delta_beta:.4f}, "
      f"{barriers[1]*delta_beta:.4f}")
print(f"Time factors, events 1, 2: {boosts[0]:.1f}, {boosts[1]:.1f}")
print(f"Times at 500 K, events 1, 2: {times_low[0]:.1f}, "
      f"{times_low[1]:.1f} ns")
print(f"Same in microseconds: {times_low[0]/1e3:.3f}, "
      f"{times_low[1]/1e3:.3f} us")
print(f"Observed time ratio t2/t1: {time_ratio:.2f}")
print(f"Ratio of time factors a: {boost_ratio:.3f}")
print(f"Reversal margin a/(t2/t1): {margin:.3f}")
print(f"Crossing temperature: {T_cross:.1f} K (root {T_root:.1f} K)")
print(f"Smallest sufficient barrier difference: {min_gap:.4f} eV")
print(f"Spare barrier difference: {gap-min_gap:.4f} eV")
print(f"Illustrative prefactors 1, 2: {prefactors[0]:.3e}, "
      f"{prefactors[1]:.3e} 1/s")
print(f"Event 2 first at 1000 K, probability: {k2/(k1+k2):.4f}")
print(f"Event 2 first at 500 K: {win_formula:.4f} (sampled {win_mc:.4f})")
print(f"Mean first escape at 500 K: {mean_formula:.1f} ns "
      f"(sampled {mean_mc:.1f} ns)")
print(f"Reversal probability: {reverse_formula:.4f} "
      f"(sampled {reverse_mc:.4f})")
print(f"Chosen delta: {delta:.2f}; ln(1/delta): {np.log(1/delta):.4f}")
print(f"Chosen nu_min: {nu_min:.1e} 1/s")
print(f"Stop time after event 1 only: {stop_before:.3f} ns")
print(f"Stop time after event 2: {stop_after:.3f} ns")
print(f"Critical barrier at that stop: {critical_barrier:.4f} eV")
print(f"Worst scanned miss chance, full stop time: {miss_full:.4f}")
print(f"Worst scanned miss chance, half stop time: {miss_half:.4f}")
print(f"Stop after event 1 if nu_min = 1e12 1/s: {stop_fast:.3f} ns")
print(f"Chance of event 2 waiting over 2 ns at nu = 1e12 1/s: "
      f"{long_wait_chance:.5f}")
print(f"Hop period (rough), mass: {period*1e9:.3f} nm, "
      f"{mass/const.atomic_mass:.2f} u")
print(f"Model vibration frequency: {frequency/1e12:.3f} THz")
print(f"Anharmonic change of time factors 1, 2: {100*anharmonic[0]:.2f}, "
      f"{100*anharmonic[1]:.2f} %")
print(f"Same for 500 K to 250 K: {100*colder[0]:.2f}, "
      f"{100*colder[1]:.2f} %")
print(f"Quantum rate factors at 1000, 500 K: {quantum_factor(T_HIGH):.5f}, "
      f"{quantum_factor(T_LOW):.5f}")
print(f"Quantum change between temperatures: {100*quantum_change:.2f} %")
print(f"Rough expansion coefficient: {expansion:.1e} 1/K")
print(f"Rough barrier slope with strain: {strain_slope:.1f} eV")
print(f"Barrier shift by expansion: {strain_shift:.4f} eV")
print(f"Time factor from that shift: {strain_factor:.3f}")
print(f"Product of these three small effects: {small_effects:.3f}")
print(f"Rough error of barrier difference: {barrier_error:.2f} eV")
print(f"Time-ratio factor from that error: {error_factor:.3f}")
print(f"Times at 510 K, events 1, 2: {times_warm[0]:.1f}, "
      f"{times_warm[1]:.1f} ns")
print(f"Growth rate, cell size: {growth_rate:.1f} ML/s, {sites} sites")
print(f"Atoms arriving before event 2 at 500 K: {arrivals:.2e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
High, low temperature: 1000, 500 K
Barriers of events 1, 2: 0.6, 0.5 eV
Times at 1000 K, events 1, 2: 1.0, 2.0 ns
Boltzmann constant: 8.617333e-05 eV/K
1/kT at 1000 K, 500 K: 11.6045, 23.2090 1/eV
Difference of 1/kT: 11.6045 1/eV
Exponents, events 1, 2: 6.9627, 5.8023
Time factors, events 1, 2: 1056.5, 331.0
Times at 500 K, events 1, 2: 1056.5, 662.1 ns
Same in microseconds: 1.056, 0.662 us
Observed time ratio t2/t1: 2.00
Ratio of time factors a: 3.191
Reversal margin a/(t2/t1): 1.596
Crossing temperature: 626.1 K (root 626.1 K)
Smallest sufficient barrier difference: 0.0597 eV
Spare barrier difference: 0.0403 eV
Illustrative prefactors 1, 2: 1.056e+12, 1.655e+11 1/s
Event 2 first at 1000 K, probability: 0.3333
Event 2 first at 500 K: 0.6147 (sampled 0.6155)
Mean first escape at 500 K: 407.0 ns (sampled 407.4 ns)
Reversal probability: 0.2814 (sampled 0.2828)
Chosen delta: 0.05; ln(1/delta): 2.9957
Chosen nu_min: 1.0e+11 1/s
Stop time after event 1 only: 5.626 ns
Stop time after event 2: 4.454 ns
Critical barrier at that stop: 0.4310 eV
Worst scanned miss chance, full stop time: 0.0144
Worst scanned miss chance, half stop time: 0.1742
Stop after event 1 if nu_min = 1e12 1/s: 1.779 ns
Chance of event 2 waiting over 2 ns at nu = 1e12 1/s: 0.00238
Hop period (rough), mass: 0.384 nm, 28.09 u
Model vibration frequency: 2.644 THz
Anharmonic change of time factors 1, 2: -2.43, -3.16 %
Same for 500 K to 250 K: -1.01, -1.25 %
Quantum rate factors at 1000, 500 K: 1.00134, 1.00538
Quantum change between temperatures: 0.40 %
Rough expansion coefficient: 4.0e-06 1/K
Rough barrier slope with strain: 5.0 eV
Barrier shift by expansion: 0.0100 eV
Time factor from that shift: 1.123
Product of these three small effects: 1.163
Rough error of barrier difference: 0.10 eV
Time-ratio factor from that error: 3.191
Times at 510 K, events 1, 2: 804.1, 527.4 ns
Growth rate, cell size: 1.0 ML/s, 100 sites
Atoms arriving before event 2 at 500 K: 6.62e-05
ALL CHECKS PASSED
```
